# Chebyshev Form of Phonon Transmission through N Periods of a Superlattice

## A case that can be seen through

A longitudinal sound wave of angular frequency $\omega$ travels along $x$ through flat layers, at normal incidence. The time factor is $e^{-i\omega t}$. In a layer of density $\rho$, sound velocity $v$ and impedance $Z=\rho v$, the displacement is $u=a+b$, where $a\propto e^{ikx}$ runs to the right, $b\propto e^{-ikx}$ runs to the left, and $k=\omega/v$. The stress is $\sigma=\rho v^2\,\partial_xu=ik\rho v^2(a-b)=i\omega Z(a-b)$. It is convenient to use
$$s=\frac{\sigma}{i\omega}=Z(a-b).$$
At a bonded interface displacement and stress are continuous, so $u$ and $s$ are too.

Across a layer of thickness $d$, with $\theta=\omega d/v$, $a$ becomes $ae^{i\theta}$ and $b$ becomes $be^{-i\theta}$. Writing the exponentials as $\cos\theta\pm i\sin\theta$ gives
$$u_R=\cos\theta\,u_L+\frac{i}{Z}\sin\theta\,s_L,\qquad s_R=\cos\theta\,s_L+iZ\sin\theta\,u_L. \tag{1}$$

Let one cell be layer 1 followed by layer 2, and let both be a quarter wavelength thick, $\theta_1=\theta_2=\pi/2$. Layer 1 turns $(u,s)$ into $(is/Z_1,\,iZ_1u)$. Layer 2 turns that into $(-uZ_1/Z_2,\,-sZ_2/Z_1)$. With $\zeta=Z_2/Z_1$, one cell multiplies $u$ by $-1/\zeta$ and $s$ by $-\zeta$.

Put $N$ cells between half-spaces of material 1. On the left $u=1+r_N$ and $s=Z_1(1-r_N)$; on the right $u=t_N$ and $s=Z_1t_N$. Therefore
$$t_N=(-1)^N\zeta^{-N}(1+r_N),\qquad t_N=(-1)^N\zeta^{N}(1-r_N).$$
Multiply the first by $\zeta^N$, the second by $\zeta^{-N}$, and add: $t_N(\zeta^N+\zeta^{-N})=2(-1)^N$. Hence
$$T_N=|t_N|^2=\frac{1}{\cosh^2(N\ln\zeta)}. \tag{2}$$
A small impedance step, repeated in phase, shuts off transmission exponentially. The theorem below covers every frequency and every lossless cell.

## Assumptions and definitions

The cell has real, positive density $\rho(x)$ and elastic modulus $C(x)$, in layers or graded, and need not be symmetric. $N$ identical cells stand between two half-spaces of the same lossless medium, of impedance $Z_0$. The motion is linear, one-dimensional and longitudinal.

At each cell face define $A$ and $B$ by $u=A+B$, $s=Z_0(A-B)$. They are the right- and left-going amplitudes in an imagined slice of outer medium of zero thickness. Inserting the slice changes nothing, because $u$ and $s$ are continuous. Define $M$ by
$$\begin{pmatrix}A\\B\end{pmatrix}_{\rm left\ face}=M\begin{pmatrix}A\\B\end{pmatrix}_{\rm right\ face}.$$

Let $r$ and $t$ be the amplitudes reflected and transmitted by one cell alone in the outer medium, for unit incidence from the left, each taken at the cell's own face. Thus $t$ contains the whole phase gathered across the cell. Write $R=|r|^2$ and $T=|t|^2$.

## Lemma 1: the matrix of a lossless cell

$$M=\begin{pmatrix}1/t & (r/t)^*\\ r/t & (1/t)^*\end{pmatrix},\qquad \det M=1. \tag{3}$$

**Proof.** Unit incidence from the left has $(A,B)=(1,r)$ on the left and $(t,0)$ on the right. Dividing by $t$ gives the first column. Here $t\neq0$, since $t=0$ would mean $u=s=0$ at the right face and hence everywhere.

The equations of motion, $\sigma=C\,\partial_xu$ and $\partial_x\sigma=-\rho\omega^2u$, become
$$u'=\frac{i\omega}{C}s,\qquad s'=i\omega\rho\,u. \tag{4}$$
Taking complex conjugates shows that $(u^*,-s^*)$ is also a solution; this is time reversal. Since $u^*=A^*+B^*$ and $-s^*=Z_0(B^*-A^*)$, it replaces $(A,B)$ by $(B^*,A^*)$. Apply this to the solution with $(1,0)$ on the right and $(M_{11},M_{21})$ on the left. The new solution has $(0,1)$ on the right and $(M_{21}^*,M_{11}^*)$ on the left, which is the second column.

The mean energy flux is $\tfrac12\omega^2\,\mathrm{Re}(su^*)$. By (4) its derivative is proportional to $\mathrm{Re}(i\omega\rho|u|^2-i\omega|s|^2/C)=0$. In the outer medium $\mathrm{Re}(su^*)=Z_0(|A|^2-|B|^2)$, so $1-R=T$. Then $\det M=(1-R)/T=1$. ∎

## Lemma 2: the Bloch phase

In an endless repetition of the cell, a wave that gains the factor $e^{i\varphi}$ per cell obeys
$$\cos\varphi=\tfrac12\,\mathrm{tr}\,M=\mathrm{Re}(1/t), \tag{5}$$
and $\varphi$ does not depend on the outer medium.

**Proof.** $M$ carries amplitudes from right to left, so such a wave is an eigenvector with eigenvalue $e^{-i\varphi}$. The two eigenvalues have product $\det M=1$, so the other is $e^{i\varphi}$, and their sum is $2\cos\varphi=\mathrm{tr}\,M=1/t+(1/t)^*$. The matrix that carries $(u,s)$ from right to left is $LML^{-1}$, where $L$ converts $(A,B)$ to $(u,s)$. It has the same trace as $M$, and by (4) it knows nothing of $Z_0$. ∎

Write $c=\mathrm{Re}(1/t)$ and $y=\mathrm{Im}(1/t)$. If $|c|<1$, $\varphi$ is real and the frequency lies in a band. If $|c|>1$, it lies in a gap: $\varphi=i\kappa$ for $c>1$ and $\varphi=\pi+i\kappa$ for $c<-1$, with $\cosh\kappa=|c|$. The Bloch amplitude then decays by $e^{-\kappa}$ per cell.

## Lemma 3: powers of the matrix

Let $U_{-1}=0$, $U_0=1$ and $U_n=2cU_{n-1}-U_{n-2}$. These are the Chebyshev polynomials of the second kind in $c$. For $N\ge1$,
$$M^N=U_{N-1}M-U_{N-2}I,\qquad U_{N-1}=\frac{\sin N\varphi}{\sin\varphi}. \tag{6}$$

**Proof.** A $2\times2$ matrix obeys its characteristic equation, here $M^2=2cM-I$. For $N=1$ the claim reads $M=M$. If it holds for $N$, multiplication by $M$ gives
$$M^{N+1}=U_{N-1}(2cM-I)-U_{N-2}M=(2cU_{N-1}-U_{N-2})M-U_{N-1}I=U_NM-U_{N-1}I.$$
The sine form has the right starting values, $0$ and $1$, and obeys the recurrence because $\sin(n+1)\varphi+\sin(n-1)\varphi=2\cos\varphi\sin n\varphi$. ∎

At $c=\pm1$ the quotient is read as its limit, so $U_{N-1}^2=N^2$. In a gap, inserting the complex $\varphi$ gives $|U_{N-1}|=\sinh N\kappa/\sinh\kappa$.

## Theorem

Under the stated assumptions,
$$\frac1{t_N}=\frac{U_{N-1}}{t}-U_{N-2},\qquad \frac{r_N}{t_N}=U_{N-1}\frac rt, \tag{7}$$
$$T_N=\left[1+\frac{\sin^2N\varphi}{\sin^2\varphi}\,\frac RT\right]^{-1}. \tag{8}$$

**Proof.** The stack is itself a lossless cell with matrix $M^N$, so by Lemma 1 the first column of $M^N$ is $(1/t_N,\;r_N/t_N)$. Read this column from (6), with $M_{11}=1/t$ and $M_{21}=r/t$; this is (7). Flux conservation for the stack gives $1/T_N=1+|r_N/t_N|^2=1+U_{N-1}^2R/T$, which is (8). ∎

**Two cells by counting echoes.** For incidence from the right on one cell, $0=M_{11}r'+M_{12}$, so $r'=-t\,r^*/t^*$. A wave between two cells gains $rr'$ per round trip, hence $t_2=t^2/(1-rr')$. Since $-rr'=Rt/t^*$,
$$\frac1{t_2}=\frac1{t^2}+\frac{R}{T}=\frac1{t^2}+\frac1{tt^*}-1=\frac{2c}{t}-1.$$
This is (7) for $N=2$. The Chebyshev factor contains the sum over all echoes.

**The modulus of $t$ is not enough.** Lengthen the cell by a slice of outer medium with phase $\chi$. Then $t$ becomes $te^{i\chi}$, and $R$ and $T$ stay the same, but $\mathrm{Re}(1/t)$ changes, and $\varphi$ with it.

## Corollary: bands, edges and gaps

From $1/T=c^2+y^2$ and $R=1-T$ follows $R/T=c^2+y^2-1$.

**In a band**, $R/T=y^2-\sin^2\varphi$. Transmission is complete at $\varphi=m\pi/N$, $m=1,\dots,N-1$, where $\sin N\varphi=0$. It is also complete wherever the single cell has $R=0$. Because $\sin^2N\varphi\le1$,
$$T_N\ \ge\ \left[1+\frac{y^2-\sin^2\varphi}{\sin^2\varphi}\right]^{-1}=\frac{\sin^2\varphi}{y^2}. \tag{9}$$
This lower envelope does not contain $N$. More cells make the ripples denser, not deeper than (9).

**At a band edge**, $T_N=1/(1+N^2R/T)$. For large $N$ the transmission falls as $1/N^2$, unless $R=0$ there. In that case $c=\pm1$ and $y=0$, so $M=\pm I$.

**In a gap**, $R/T=y^2+\sinh^2\kappa$, so
$$\frac1{T_N}=1+\sinh^2N\kappa\left(1+\frac{y^2}{\sinh^2\kappa}\right)\ \ge\ \cosh^2N\kappa. \tag{10}$$
Hence $T_N\le1/\cosh^2N\kappa$, and at large $N$ each further cell lowers $\ln T_N$ by $2\kappa$.

## Proposition: the two-layer cell

Let the cell be layer 1, of the same material as the outer medium, followed by layer 2. Then
$$\frac1t=e^{-i\theta_1}\left[\cos\theta_2-\frac i2\left(\zeta+\frac1\zeta\right)\sin\theta_2\right],\qquad \frac rt=\frac i2\left(\zeta-\frac1\zeta\right)\sin\theta_2\;e^{i\theta_1}. \tag{11}$$

**Proof.** Let the transmitted amplitude be 1, so $u=1$ and $s=Z_1$ at the right face of layer 2. Going back through that layer is (1) with $\theta\to-\theta$:
$$u=\cos\theta_2-\frac i\zeta\sin\theta_2,\qquad \frac s{Z_1}=\cos\theta_2-i\zeta\sin\theta_2.$$
Half the sum is $A$ and half the difference is $B$ at the interface. Going back through layer 1, whose impedance is that of the outer medium, multiplies $A$ by $e^{-i\theta_1}$ and $B$ by $e^{i\theta_1}$. The results are $1/t$ and $r/t$. ∎

The real part of $1/t$ gives the Rytov dispersion relation,
$$\cos\varphi=\cos\theta_1\cos\theta_2-\tfrac12(\zeta+1/\zeta)\sin\theta_1\sin\theta_2. \tag{12}$$
At $\theta_1=\theta_2=\pi/2$ it gives $\cosh\kappa=\tfrac12(\zeta+1/\zeta)$, so $\kappa=|\ln\zeta|$. Also $y=0$, and (10) returns the opening result (2).

If the two transit times are equal, $\theta_1=\theta_2=\theta$, the edges of the first gap follow from $\cos\varphi=-1$. With $g=\tfrac12(\zeta+1/\zeta)$, $\cos^2\theta-g\sin^2\theta=-1$ gives $\sin^2\theta=2/(1+g)$, so
$$\cos^2\theta=\frac{g-1}{g+1}=\left(\frac{1-\zeta}{1+\zeta}\right)^2.$$
Thus $\theta=\pi/2\pm\delta$ with $\sin\delta=|1-\zeta|/(1+\zeta)$. As $\theta$ is proportional to frequency, the relative gap width is
$$\frac{\Delta f}{f}=\frac{4\delta}{\pi}. \tag{13}$$

## Example: fifteen periods of GaAs/AlAs in GaAs

Rough typical values are used for GaAs and AlAs, in that order: sound velocities 4.7 and 5.6 km/s, densities 5.3 and 3.8 g/cm³. The monolayer spacing is set to 0.283 nm in both. Layers of 14 and 17 monolayers are 3.96 nm of GaAs and 4.81 nm of AlAs, and the stack is 132 nm long. The impedance ratio is $\zeta=21.28/24.91=0.854$. The transit times, 0.843 and 0.859 ps, are nearly equal. To the digits shown, the first gap is centred where $\theta_1+\theta_2=\pi$, at
$$f=\frac1{2(0.8430+0.8591)\ \text{ps}}=0.294\ \text{THz}.$$
Equation (13) gives $\delta=0.0787$ and a relative width of 0.100, or 29.4 GHz. The edges from (12) lie at 0.2790 and 0.3085 THz. A finite-element solution of the Bloch problem gives the same two values.

**In the band, at 0.25 THz.** Here $1/t=-0.904-0.454i$, so $\varphi=2.700$ rad, and $R/T=0.0238$. With $U_{14}=0.769$,
$$T_{15}=\frac1{1+0.769^2\times0.0238}=0.986.$$
The envelope (9) allows values down to 0.885 at this frequency.

**At the gap centre.** One cell still transmits 97.6%, with $R/T=0.0250$. Now $1/t=-1.0124-0.0002i$, so $\kappa=0.1575$ and $U_{14}=33.26$. Then
$$T_{15}=\frac1{1+33.26^2\times0.0250}=0.035.$$
Since $y$ is nearly zero, this agrees with the bound $1/\cosh^2(15\times0.1575)=0.035$ to the digits shown. Solving the 62 interface conditions of the stack as one linear system, without transfer matrices, gives the same transmissions at both frequencies. The same method gives a change of $-0.315$ in $\ln T_N$ from 40 to 41 cells, which is $-2\kappa$.

**At the lower edge**, $R/T=0.0249$ and $T_{15}=1/(1+225\times0.0249)=0.151$. Below it the first band shows 14 peaks of full transmission, as $N-1$ requires. The last, at 0.2693 THz, has $\varphi=14\pi/15$.

## Remark: what the gap does to heat

For one channel between reservoirs at nearly equal temperatures $\Theta$, the heat current is $\int hf\,n(f,\Theta)\,T_N\,df$ minus the same integral for the colder side, where $n$ is the Bose occupation. Differentiating by $\Theta$, with $x=hf/k_B\Theta$, gives the conductance
$$G=\frac{k_B^2\Theta}{h}\int_0^\infty\frac{x^2e^x}{(e^x-1)^2}\,T_N\,dx. \tag{14}$$
For $T_N=1$ the integral is $\pi^2/3$.

At 5 K the maximum of the Planck energy spectrum $x^3/(e^x-1)$ falls on the gap centre. Even so, the stack keeps 93% of the perfect channel's conductance. The weight in (14) equals $[(x/2)/\sinh(x/2)]^2$, which is largest at $x=0$ and broad, and the first gap holds 4.6% of it. The loss is about 7%, so part of it comes from frequencies outside that gap. This figure concerns the normal-incidence longitudinal channel in the continuum model. It is not a thermal conductivity, which includes all directions and polarizations.

## Where the result fails

**Unequal outer media.** At $\varphi=m\pi/N$, (6) gives $M^N=(-1)^mI$, so the stack passes $u$ and $s$ unchanged up to a sign. Between impedances $Z$ and $Z'$ the bare step remains: $1+r_N=\pm t_N$ and $Z(1-r_N)=\pm Z't_N$. Thus $|t_N|=2Z/(Z+Z')$, and the transmitted energy fraction is
$$\frac{Z'}{Z}|t_N|^2=\frac{4ZZ'}{(Z+Z')^2}.$$
For $Z'=Z/2$ this is $8/9=0.889$, whereas (8) would give 1.

**Damping.** With a complex modulus, the coefficient matrix in (4) still has zero trace, so $\det M=1$ and (6) survives with $c=\frac12\mathrm{tr}\,M$. Flux conservation and $c=\mathrm{Re}(1/t)$ are lost, and (8) with them.

**Real multilayers.** GaAs/AlAs stacks with layers of a few nanometres are grown as mirrors for sub-terahertz sound, and the parameters here are in that range. The table changes one assumption at a time, with all other settings held fixed.

| Model | $T_{15}$, gap centre | $T_{15}$, last resonance |
|---|---|---|
| ideal stack | 0.035 | 1.00 |
| thickness errors, mean | 0.040 | 0.86 |
| damping | 0.033 | 0.81 |

The thickness errors are one monolayer too many or too few, each with probability 1/4, independently in every layer but uniform across its area; 400 stacks were averaged. Lateral roughness, which scatters sound sideways, is not included. The damping uses an energy mean free path of 1 µm, an assumed value that is probably short for this frequency, even at room temperature; a longer path would weaken the effect. A single pass would leave $e^{-132/1000}=0.88$. The computed transmission at the resonance is lower than this. In absolute terms, both effects change the transmission far more at the resonance than at the gap centre. In relative terms, the thickness errors change both by about the same amount.

Replacing the continuum by a chain with one mass per monolayer moves the transmission minimum by $-0.12$ GHz, 0.4% of the gap width. This holds for a chain with its interfaces at mid-bond; the size of the shift depends on the chain model. Direction matters more. In a scalar estimate with direction-independent velocities and without mode conversion, the gap centre lies where $d_1\cos\alpha_1/v_1+d_2\cos\alpha_2/v_2=1/(2f)$, with $\sin\alpha_2/v_2=\sin\alpha_1/v_1$. In this estimate it has moved to the normal-incidence upper edge at about 16° in GaAs. Real GaAs and AlAs are cubic, and their quasi-longitudinal velocity rises away from the [001] growth axis, so the shift comes sooner. With typical ratios $C_{12}/C_{11}\approx0.45,\ 0.47$ and $C_{44}/C_{11}\approx0.50,\ 0.49$ for GaAs and AlAs, the angle is about 11°. The numerical output below gives the shift of the minimum and the angle of the scalar estimate with more digits; the 11° estimate is not part of it.

## Numbers as computed

```
periods N = 15; monolayers GaAs, AlAs = 14, 17
monolayer spacing (rough) = 0.283 nm
sound velocity GaAs, AlAs (rough) = 4.7, 5.6 km/s
density GaAs, AlAs (rough) = 5.3, 3.8 g/cm^3
layer thickness GaAs, AlAs = 3.962, 4.811 nm
stack length = 131.6 nm
impedance GaAs, AlAs = 24.91, 21.28 1e6 kg/(m^2 s)
impedance ratio zeta = 0.8543
transit time GaAs, AlAs = 0.8430, 0.8591 ps
gap: lower edge, centre, upper edge = 0.2790, 0.2938, 0.3085 THz
gap edges from finite elements = 0.2790, 0.3085 THz
gap width = 29.42 GHz
[band] frequency = 0.2500 THz
[band] theta1, theta2 = 1.3241, 1.3495 rad
[band] 1/t = -0.90425 -0.45403 i
[band] r/t = 0.14963 -0.03767 i
[band] one cell R/T, T = 0.02381, 0.97675
[band] Bloch phase phi = 2.7004 rad
[band] lower envelope of T_N = 0.8845
[band] U_(N-1) = 0.7689
[band] T_N formula, direct = 0.98612, 0.98612
[gap centre] frequency = 0.2938 THz
[gap centre] theta1, theta2 = 1.5559, 1.5857 rad
[gap centre] 1/t = -1.01243 -0.00018 i
[gap centre] r/t = 0.15812 -0.00235 i
[gap centre] one cell R/T, T = 0.02501, 0.97560
[gap centre] decay kappa = 0.15748 per cell
[gap centre] bound sech^2(N kappa) = 0.03488
[gap centre] U_(N-1) = 33.2649
[gap centre] T_N formula, direct = 0.03488, 0.03488
ln T change from 40 to 41 cells at gap centre = -0.31497
lower edge: one-cell R/T, T_N = 0.02491, 0.1514
full-transmission peaks counted in first band = 14
last resonance below gap: f, T_N = 0.2693 THz, 1.00000
same resonance, exit impedance halved: T_N = 0.8889
temperature for heat example = 5.0 K
channel heat conductance / perfect channel = 0.9266
share of perfect-channel conductance in first gap = 0.0460
temperature with Planck energy peak at gap centre = 5.00 K
atomic planes: shift of transmission minimum = -0.119 GHz
atomic planes: minimum T_N, continuum = 0.03441, 0.03488
thickness errors: samples = 400; +1 or -1 monolayer, chance 1/4 each
thickness errors: mean T_N at gap centre = 0.0395
thickness errors: mean T_N at last resonance = 0.8648
damping: energy mean free path (rough, 300 K) = 1000 nm
damping: T_N at gap centre = 0.03298
damping: T_N at last resonance = 0.8106
angle in GaAs moving gap centre to upper edge = 16.1 degrees
```
